# Why gradient and curvature drifts add above a magnetron target: verification in Python

```python
"""Gradient and curvature drifts of an electron above a magnetron target.

Result under test: in a curl-free field, grad_perp(B) = B*kappa, so the two
drifts have one direction and their summed speed for an electron is
    (2*W_par + W_perp) / (e*B*R).
B: field strength; kappa: curvature vector of the field line, |kappa| = 1/R;
W_par, W_perp: kinetic energies along and across B.
With current density J the link is kappa - grad_perp(B)/B = mu0*J x B/B^2.
Coordinates of the arch: x along B at its top, y along the racetrack,
z upward from the plane of the magnet poles. SI units inside the program,
except energies in eV and the gas pressure in mTorr.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

e, m, mu0 = const.e, const.m_e, const.mu_0

# Chosen inputs of the model magnetron
half_gap = 0.020          # half the distance between the line poles, m
target_depth = 0.010      # target surface above the pole plane, m
height = 0.005            # electron above the target, m
B_surface = 0.040         # T, at the target midway between poles
W_total, W_perp = 10.0, 7.5   # eV
W_par = W_total - W_perp
h = target_depth + height
pole = B_surface * (half_gap**2 + target_depth**2) / (2 * half_gap)


def arch_field(p):
    """Field of two opposite line poles at x = -half_gap and +half_gap."""
    x, _, z = p
    r1 = (x + half_gap)**2 + z*z
    r2 = (x - half_gap)**2 + z*z
    return (pole * ((x + half_gap)/r1 - (x - half_gap)/r2), 0.0,
            pole * (z/r1 - z/r2))


def geometry(field, point, step=2e-6):
    """Finite-difference kappa, grad_perp(B)/B and (curl B) x B/B^2."""
    p = np.array(point, float)

    def vec(q):
        return np.array(field(q), float)

    def unit(q):
        v = vec(q)
        return v / np.linalg.norm(v)

    B, b = vec(p), unit(p)
    size = np.linalg.norm(B)
    kappa = (unit(p + step*b) - unit(p - step*b)) / (2*step)
    axes = np.eye(3) * step
    grad = np.array([(np.linalg.norm(vec(p + s)) -
                      np.linalg.norm(vec(p - s))) / (2*step) for s in axes])
    jac = np.array([(vec(p + s) - vec(p - s)) / (2*step) for s in axes])
    curl = np.array([jac[1, 2] - jac[2, 1], jac[2, 0] - jac[0, 2],
                     jac[0, 1] - jac[1, 0]])
    grad_perp = grad - b * (b @ grad)
    return kappa, grad_perp / size, np.cross(curl, B) / size**2


# Curl-free link in a round magnetron: Biot-Savart sum over magnet currents
angle = np.linspace(0, 2*np.pi, 400, endpoint=False)


def loops_field(p):
    total = np.zeros(3)
    for radius, current in ((0.010, 1.0), (0.030, 1.0), (0.040, -1.0)):
        src = np.column_stack((radius*np.cos(angle), radius*np.sin(angle),
                               0*angle))
        dl = np.column_stack((-radius*np.sin(angle), radius*np.cos(angle),
                              0*angle))
        sep = np.array(p) - src
        dist = np.linalg.norm(sep, axis=1)
        total += current * np.sum(np.cross(dl, sep) / dist[:, None]**3, axis=0)
    return total


mismatch = 0.0
for radius in (0.016, 0.020, 0.024):
    for z in (0.012, 0.015, 0.018):
        k, g, _ = geometry(loops_field, (radius*0.8, radius*0.6, z))
        mismatch = max(mismatch, np.linalg.norm(k - g) / np.linalg.norm(k))
assert mismatch < 1e-4

# The example's field point: geometric circle against finite differences
B = arch_field((0, 0, h))[0]
R = (half_gap**2 + h*h) / (2*h)
k_top, g_top, _ = geometry(arch_field, (0, 0, h))
assert np.allclose(k_top, [0, 0, -1/R], atol=1e-4/R)
assert np.allclose(g_top, [0, 0, -1/R], atol=1e-4/R)


def circular_field(p, n):
    """Circular field lines about the z axis, strength B*(r/R)^n."""
    x, y, _ = p
    r = math.hypot(x, y)
    s = B * (r/R)**n / r
    return (-s*y, s*x, 0.0)


# General link in a field that needs a distributed current
k, g, c = geometry(lambda p: circular_field(p, 1), (R*0.8, R*0.6, 0))
assert np.linalg.norm(k - g - c) < 1e-4/R
assert k @ g < 0          # here the gradient opposes the curvature

omega = e*B/m
period = 2*math.pi/omega
v_par = math.sqrt(2*e*W_par/m)
v_perp = math.sqrt(2*e*W_perp/m)


def full_orbit(field, start, velocity, duration, E_inward=0.0):
    """Lorentz-force orbit; E_inward points to the z axis. Returns the
    times, positions, velocities, fields and guiding centres."""
    def rhs(t, s):
        x, y, z, u, v, w = s
        bx, by, bz = field((x, y, z))
        ex = ey = 0.0
        if E_inward:
            r = math.hypot(x, y)
            ex, ey = -E_inward*x/r, -E_inward*y/r
        f = -e/m
        return (u, v, w, f*(ex + v*bz - w*by), f*(ey + w*bx - u*bz),
                f*(u*by - v*bx))
    times = np.linspace(0, duration, int(20*duration/period) + 1)
    sol = solve_ivp(rhs, (0, duration), [*start, *velocity], method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-12)
    assert sol.success
    pos, vel = sol.y[:3].T, sol.y[3:].T
    fld = np.array([field(p) for p in pos])
    centre = pos - m/e * np.cross(vel, fld) / np.sum(fld**2, axis=1)[:, None]
    return times, pos, vel, fld, centre


# Separate roles of curvature and gradient, from full orbits.
# Positive speed means the direction of the electron's curvature drift (-z).
E_field = 1000.0          # V/m towards the target, rough presheath value
unit_speed = 1/(B*R)      # m/s per eV
v_grad, v_curv = W_perp*unit_speed, 2*W_par*unit_speed
v_sum = v_grad + v_curv
v_E = E_field/B
orbit_speed = {}
for n, E_in in ((-1, 0.0), (0, 0.0), (1, 0.0), (-1, E_field)):
    t, _, _, _, centre = full_orbit(lambda p, n=n: circular_field(p, n),
                                    (R, 0, 0), (v_perp, v_par, 0),
                                    150*period, E_in)
    measured = -np.polyfit(t, centre[:, 2], 1)[0]
    predicted = (2*W_par - n*W_perp)*unit_speed + E_in/B
    # first-order drift theory: relative error of order gyroradius/R
    assert abs(measured - predicted) < 0.02*v_sum, (n, measured, predicted)
    orbit_speed[n, E_in] = (measured, predicted)

# Bouncing electron in the arch: orbit against time-averaged drift formula
duration = 600e-9
t, pos, vel, fld, centre = full_orbit(arch_field, (0, 0, h),
                                      (v_par, 0, v_perp), duration)
bounce_orbit = -(centre[-1, 1] - centre[0, 1]) / duration
size = np.linalg.norm(fld, axis=1)
par2 = (np.sum(vel*fld, axis=1)/size)**2
perp2 = np.sum(vel**2, axis=1) - par2
circle_z = (pos[:, 0]**2 + pos[:, 2]**2 - half_gap**2) / (2*pos[:, 2])
line_R = np.sqrt(half_gap**2 + circle_z**2)
local = m*(par2 + perp2/2) / (e*size*line_R)
bounce_formula = np.trapezoid(local, t)/duration if hasattr(
    np, "trapezoid") else np.trapz(local, t)/duration
assert abs(bounce_orbit/bounce_formula - 1) < 0.03
lowest = pos[:, 2].min() - target_depth
assert lowest > 0
turns = int(np.sum(np.diff(np.sign(np.sum(centre*[1, 0, 0], axis=1))) != 0))
assert turns >= 4         # the electron really bounces through the midplane

# Isotropic directions at fixed energy: average over pitch angle
iso_curv = quad(lambda a: 2*W_total*math.cos(a)**2*math.sin(a)/2,
                0, math.pi)[0]*unit_speed
iso_grad = quad(lambda a: W_total*math.sin(a)**3/2, 0, math.pi)[0]*unit_speed
assert abs(iso_curv/iso_grad - 1) < 1e-9

# Effects left out, with rough typical inputs
pressure_mTorr, gas_T, sigma = 5.0, 300.0, 1.5e-19
gas_density = pressure_mTorr*1e-3*const.torr/(const.k*gas_T)
free_path = 1/(gas_density*sigma)
collision_rate = math.hypot(v_par, v_perp)/free_path
T_e, pressure_length = 5.0, 0.010
J_needed = B/(mu0*R)      # current density that would remove the gradient
J_dc, J_pulse = [n_e*e*(E_field + T_e/pressure_length)/B
                 for n_e in (1e17, 1e19)]
gyroradius = v_perp/omega
W_hot = 300.0
hot_scale = W_hot/W_total
hot_radius = gyroradius*math.sqrt(hot_scale)
assert gyroradius/R < 0.05 and collision_rate/omega < 0.05

print("INPUTS")
print(f"pole spacing: {2e3*half_gap:.1f} mm")
print(f"target above pole plane: {1e3*target_depth:.1f} mm")
print(f"electron above target: {1e3*height:.1f} mm")
print(f"field at target surface: {1e3*B_surface:.1f} mT")
print(f"energy total, perp, par: {W_total}, {W_perp}, {W_par} eV")
print("FIELD AND DRIFTS AT THE TOP OF THE ARCH")
print(f"field B: {1e3*B:.2f} mT")
print(f"radius of curvature R: {1e3*R:.2f} mm")
print(f"B/|grad B| by finite difference: {1e3/np.linalg.norm(g_top):.2f} mm")
print(f"gyration period: {1e9*period:.3f} ns")
print(f"gyroradius: {1e3*gyroradius:.3f} mm; over R: {gyroradius/R:.4f}")
print(f"gradient drift: {v_grad/1e3:.2f} km/s")
print(f"curvature drift: {v_curv/1e3:.2f} km/s")
print(f"sum: {v_sum/1e3:.2f} km/s")
print(f"isotropic 10 eV, gradient share: {iso_grad/1e3:.2f} km/s")
print(f"isotropic 10 eV, curvature share: {iso_curv/1e3:.2f} km/s")
print("TESTS")
print(f"round magnetron, worst relative link mismatch: {mismatch:.1e}")
for (n, E_in), (got, want) in orbit_speed.items():
    print(f"B ~ r^{n:+d}, E={E_in:.0f} V/m: orbit {got/1e3:.2f}, "
          f"formula {want/1e3:.2f} km/s")
print(f"arch orbit duration: {1e9*duration:.0f} ns")
print(f"midplane crossings, counting the start: {turns}")
print(f"lowest height above target: {1e3*lowest:.2f} mm")
print(f"bounce-averaged drift, orbit: {bounce_orbit/1e3:.2f} km/s")
print(f"bounce-averaged drift, formula: {bounce_formula/1e3:.2f} km/s")
print("EFFECTS LEFT OUT (rough inputs)")
print(f"electric field: {E_field:.0f} V/m; E x B drift: {v_E/1e3:.2f} km/s")
print(f"argon: {pressure_mTorr:.1f} mTorr, {gas_T:.0f} K")
print(f"collision cross-section: {sigma:.1e} m^2")
print(f"mean free path: {1e3*free_path:.1f} mm")
print(f"time between collisions: {1e9/collision_rate:.1f} ns")
print(f"collision rate/gyrofrequency: {collision_rate/omega:.4f}")
print(f"electron temperature for current estimate: {T_e:.1f} eV")
print(f"pressure length: {1e3*pressure_length:.1f} mm")
print(f"current density to remove gradient: {J_needed:.3e} A/m^2")
print(f"dc, 1e17 m^-3: J={J_dc:.2e} A/m^2, fraction {J_dc/J_needed:.1e}")
print(f"pulse, 1e19 m^-3: J={J_pulse:.2e} A/m^2, "
      f"fraction {J_pulse/J_needed:.3f}")
print(f"secondary electron energy, same pitch: {W_hot:.0f} eV")
print(f"its gyroradius: {1e3*hot_radius:.2f} mm; over R: {hot_radius/R:.3f}")
print(f"its summed drift: {v_sum*hot_scale/1e3:.1f} km/s")
print("done: every assertion held")
```

Printed output:

```
INPUTS
pole spacing: 40.0 mm
target above pole plane: 10.0 mm
electron above target: 5.0 mm
field at target surface: 40.0 mT
energy total, perp, par: 10.0, 7.5, 2.5 eV
FIELD AND DRIFTS AT THE TOP OF THE ARCH
field B: 32.00 mT
radius of curvature R: 20.83 mm
B/|grad B| by finite difference: 20.83 mm
gyration period: 1.116 ns
gyroradius: 0.289 mm; over R: 0.0139
gradient drift: 11.25 km/s
curvature drift: 7.50 km/s
sum: 18.75 km/s
isotropic 10 eV, gradient share: 10.00 km/s
isotropic 10 eV, curvature share: 10.00 km/s
TESTS
round magnetron, worst relative link mismatch: 4.2e-08
B ~ r^-1, E=0 V/m: orbit 18.75, formula 18.75 km/s
B ~ r^+0, E=0 V/m: orbit 7.50, formula 7.50 km/s
B ~ r^+1, E=0 V/m: orbit -3.74, formula -3.75 km/s
B ~ r^-1, E=1000 V/m: orbit 50.02, formula 50.00 km/s
arch orbit duration: 600 ns
midplane crossings, counting the start: 15
lowest height above target: 1.05 mm
bounce-averaged drift, orbit: 15.09 km/s
bounce-averaged drift, formula: 15.09 km/s
EFFECTS LEFT OUT (rough inputs)
electric field: 1000 V/m; E x B drift: 31.25 km/s
argon: 5.0 mTorr, 300 K
collision cross-section: 1.5e-19 m^2
mean free path: 41.4 mm
time between collisions: 22.1 ns
collision rate/gyrofrequency: 0.0080
electron temperature for current estimate: 5.0 eV
pressure length: 10.0 mm
current density to remove gradient: 1.222e+06 A/m^2
dc, 1e17 m^-3: J=7.51e+02 A/m^2, fraction 6.1e-04
pulse, 1e19 m^-3: J=7.51e+04 A/m^2, fraction 0.061
secondary electron energy, same pitch: 300 eV
its gyroradius: 1.58 mm; over R: 0.076
its summed drift: 562.5 km/s
done: every assertion held
```
